# Freeze-out in nitrogen-doped 4H-SiC: two donor sites against one averaged level: a numerical check

```python
"""Electron density n(T) in 4H-SiC with nitrogen donors on two kinds of site.

Result under test: with half of the N_D donors at binding energy E_h and half
at E_c, and N_A filled acceptors, n is the one positive root of a cubic.
A single level at the mean energy gives too few electrons below a temperature
T_cross and too many above it, where K_mean(T_cross) = N_D/2 - N_A.
If N_A >= N_D/2 there is no crossing and the mean level always gives too many.

Symbols: K_i = (N_c/g) exp(-E_i/kT), N_c effective density of states,
g = 2 spin states of a neutral donor, K_mean the same at the mean energy.
Densities in cm^-3, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e                    # eV/K
MASSES = np.array([0.58, 0.31, 0.33])     # rough valley masses, units of m_e
VALLEYS = 3
E_HEX, E_CUB = 0.060, 0.110               # rough typical binding energies
E_MEAN = 0.5 * (E_HEX + E_CUB)
N_D, N_A = 1.0e16, 5.0e14
VO_HEX, VO_CUB = 0.008, 0.045             # rough valley-orbit splittings
EPS_R = 10.0                              # rough static permittivity
BAND2 = 0.13                              # rough height of second band
GAP = 3.2                                 # rough band gap


# ---------- derived formulas ----------
def band_density(T):
    m_d = np.prod(MASSES) ** (1 / 3) * const.m_e
    return 2 * VALLEYS * (2 * np.pi * m_d * const.k * T / const.h**2) ** 1.5 * 1e-6


def mass_action(T, energy, g=2.0):
    return band_density(T) / g * np.exp(-energy / (KB * T))


def solve_cubic(Kh, Kc, nd=N_D, na=N_A):
    def poly(log_n):
        n = np.exp(log_n)
        return (n**3 + (na + Kh + Kc) * n**2
                + (Kh * Kc + (na - nd / 2) * (Kh + Kc)) * n
                - Kh * Kc * (nd - na))
    return np.exp(brentq(poly, -300.0, np.log(nd - na), xtol=1e-12))


def n_two(T, na=N_A):
    return solve_cubic(mass_action(T, E_HEX), mass_action(T, E_CUB), N_D, na)


def n_mean(T, na=N_A):
    K = mass_action(T, E_MEAN)
    b = na + K
    c = K * (N_D - na)
    return 2 * c / (b + np.sqrt(b * b + 4 * c))


# ---------- independent road: Fermi level, band integral, sum over states ----------
T_GRID = np.linspace(0.0, 8.0, 801)       # scaled wave number


def band_electrons(T, fermi):
    """Fermi-Dirac filling of ellipsoidal valleys, integrated in k-space."""
    scale = np.prod(np.sqrt(2 * MASSES * const.m_e * const.k * T) / const.hbar)
    filling = T_GRID**2 / (1 + np.exp(T_GRID**2 - fermi / (KB * T)))
    integral = np.sum(filling) * (T_GRID[1] - T_GRID[0])
    return VALLEYS * 2 / (2 * np.pi) ** 3 * scale * 4 * np.pi * integral * 1e-6


def n_states(T, donors, na=N_A):
    """donors: list of (density, [(level energy below band edge, count), ...])."""
    def excess(fermi):
        total = band_electrons(T, fermi) + na
        for density, levels in donors:
            bound = sum(c * np.exp((fermi + e) / (KB * T)) for e, c in levels)
            total -= density / (1 + bound)
        return total
    return band_electrons(T, brentq(excess, -1.0, 0.05, xtol=1e-14))


def pair(e1, e2):
    return [(N_D / 2, [(e1, 2)]), (N_D / 2, [(e2, 2)])]


TWO = pair(E_HEX, E_CUB)
MEAN = [(N_D, [(E_MEAN, 2)])]

# The formulas use Boltzmann statistics; the error is of order n/(2.8 N_c) < 1e-3.
for T in (40, 77, 100, 150, 200, 300, 500):
    assert abs(n_two(T) / n_states(T, TWO) - 1) < 1e-3
    assert abs(n_mean(T) / n_states(T, MEAN) - 1) < 1e-3

# One positive root of the cubic, for random parameters of order one.
rng = np.random.default_rng(1)
for _ in range(200):
    Kh, Kc, na, free = rng.uniform(0.1, 3.0, 4)
    nd = na + free
    roots = np.roots([1, na + Kh + Kc, Kh * Kc + (na - nd / 2) * (Kh + Kc),
                      -Kh * Kc * free])
    positive = roots[roots.real > 0]
    assert len(positive) == 1
    n = positive[0].real
    assert abs(n + na - nd / 2 * (Kh / (Kh + n) + Kc / (Kc + n))) < 1e-9

# Ionised fractions in hyperbolic form, and the sign of their difference.
for _ in range(200):
    y, a = rng.uniform(-5, 5), rng.uniform(0.1, 5)
    x = np.exp(-y)                         # n / K_mean
    two = 0.5 * (np.exp(a) / (np.exp(a) + x) + np.exp(-a) / (np.exp(-a) + x))
    one = 1 / (1 + x)
    assert abs(two - 0.5 - 0.5 * np.sinh(y) / (np.cosh(y) + np.cosh(a))) < 1e-12
    assert abs(one - 0.5 - 0.5 * np.sinh(y) / (np.cosh(y) + 1)) < 1e-12
    assert (two - one) * y < 0

# Crossing temperature: formula against crossing of the independent curves,
# for three splittings about the same mean energy.
n_cross = N_D / 2 - N_A
T_cross = brentq(lambda T: mass_action(T, E_MEAN) - n_cross, 50, 400)
for split in (0.02, 0.05, 0.08):
    sites = pair(E_MEAN - split / 2, E_MEAN + split / 2)
    found = brentq(lambda T: np.log(n_states(T, sites) / n_states(T, MEAN)), 100, 220)
    assert abs(found - T_cross) < 0.05
    assert abs(n_states(found, sites) / n_cross - 1) < 1e-3
for T in (40, 77, 120, 145):
    assert n_states(T, TWO) > n_states(T, MEAN)
for T in (160, 200, 300, 500):
    assert n_states(T, TWO) < n_states(T, MEAN)
for T in np.linspace(30, 500, 30):         # strong compensation: no crossing
    assert n_states(T, TWO, 0.6 * N_D) < n_states(T, MEAN, 0.6 * N_D)

# Freeze-out limits at 30 K.
T0 = 30.0
Kh, Kc, Km = (mass_action(T0, e) for e in (E_HEX, E_CUB, E_MEAN))
half_split = (E_CUB - E_HEX) / (2 * KB * T0)
strong = 0.7 * N_D
assert abs(n_states(T0, TWO) / (Kh * (N_D / 2 - N_A) / N_A) - 1) < 0.01
assert abs(n_states(T0, MEAN) / (Km * (N_D - N_A) / N_A) - 1) < 0.01
assert abs(n_states(T0, TWO, strong)
           / (Kc * (N_D - strong) / (strong - N_D / 2)) - 1) < 0.01
assert abs(n_states(T0, TWO, N_D / 2) / Km - 1) < 0.01
ratio0 = n_states(T0, TWO, 0.0) / n_states(T0, MEAN, 0.0)
assert abs(ratio0 / np.sqrt(np.cosh(half_split)) - 1) < 0.01


def activation(T, donors, na=N_A):
    """Slope of ln(n T^-1.5) against -1/kT, in eV."""
    lo, hi = T - 0.1, T + 0.1
    rise = np.log(n_states(hi, donors, na) / n_states(lo, donors, na))
    return (rise - 1.5 * np.log(hi / lo)) / (1 / (KB * lo) - 1 / (KB * hi))


assert abs(activation(T0, TWO) - E_HEX) < 2e-4
assert abs(activation(T0, TWO, strong) - E_CUB) < 2e-4
assert abs(activation(T0, MEAN) - E_MEAN) < 2e-4

# For N_D << K_h, K_c the two-site model has more neutral donors than the mean
# level, by a factor cosh(split/2kT).
T1 = 500.0
neutral_ratio = ((N_D - N_A - n_states(T1, TWO)) / (N_D - N_A - n_states(T1, MEAN)))
cosh_hot = np.cosh((E_CUB - E_HEX) / (2 * KB * T1))
assert abs(neutral_ratio / cosh_hot - 1) < 0.01


# ---------- effects left out of the model ----------
def n_excited(T):
    """Two more orbital states (four with spin) above each donor ground state."""
    gh = 2 + 4 * np.exp(-VO_HEX / (KB * T))
    gc = 2 + 4 * np.exp(-VO_CUB / (KB * T))
    return solve_cubic(mass_action(T, E_HEX, gh), mass_action(T, E_CUB, gc))


EXCITED = [(N_D / 2, [(E_HEX, 2), (E_HEX - VO_HEX, 4)]),
           (N_D / 2, [(E_CUB, 2), (E_CUB - VO_CUB, 4)])]
for T in (77, 150, 300):
    assert abs(n_excited(T) / n_states(T, EXCITED) - 1) < 1e-3
T_cross_excited = brentq(lambda T: np.log(n_excited(T) / n_mean(T)), 77, 300)

shift = (const.e / (4 * np.pi * const.epsilon_0 * EPS_R)) * (N_D * 1e6) ** (1 / 3)


def n_shifted(T):
    return solve_cubic(mass_action(T, E_HEX - shift), mass_action(T, E_CUB - shift))


def n_second_band(T):
    more = 1 + np.exp(-BAND2 / (KB * T))   # second band with the same masses
    return solve_cubic(more * mass_action(T, E_HEX), more * mass_action(T, E_CUB))


n_intrinsic = band_density(T1) * np.exp(-GAP / (2 * KB * T1))   # N_v set to N_c

peak = minimize_scalar(lambda T: -n_mean(T) / n_two(T), bounds=(T_cross, 450),
                       method="bounded")
scan = [n_mean(T) / n_two(T) for T in np.linspace(T_cross, 450, 200)]
assert abs(max(scan) + peak.fun) < 1e-3

# ---------- printed results ----------
print(f"N_D = {N_D:.1e} cm^-3, N_A = {N_A:.1e} cm^-3")
print(f"E_h, E_c, mean = {E_HEX*1e3:.0f}, {E_CUB*1e3:.0f}, {E_MEAN*1e3:.0f} meV")
print("valley masses (m_e):", *MASSES, " valleys:", VALLEYS)
print(f"density-of-states mass per valley = {np.prod(MASSES)**(1/3):.3f} m_e")
for T in (77, 300):
    print(f"T = {T} K: kT = {KB*T*1e3:.2f} meV, N_c = {band_density(T):.3e} cm^-3")
    print(f"  K_h, K_c, K_mean = {mass_action(T, E_HEX):.3e}, "
          f"{mass_action(T, E_CUB):.3e}, {mass_action(T, E_MEAN):.3e} cm^-3")
print("T(K)  n_two(cm^-3)  n_mean(cm^-3)  n_mean/n_two  ionised hex, cub")
for T in (40, 60, 77, 100, 150, 200, 250, 300, 400, 500):
    n, m = n_two(T), n_mean(T)
    fh, fc = (K / (K + n) for K in (mass_action(T, E_HEX), mass_action(T, E_CUB)))
    print(f"{T:4d}  {n:.3e}     {m:.3e}      {m/n:.4f}        {fh:.4f}, {fc:.3e}")
print(f"n_two/n_mean at 77 K = {n_two(77)/n_mean(77):.2f}")
print(f"crossing: T = {T_cross:.1f} K, n = {n_cross:.2e} cm^-3")
print(f"largest overestimate by mean level = {(-peak.fun-1)*100:.1f} % "
      f"at {peak.x:.0f} K")
print(f"activation energy at 30 K: two sites {activation(T0, TWO)*1e3:.1f} meV, "
      f"mean level {activation(T0, MEAN)*1e3:.1f} meV")
print(f"same, two sites, N_A = 0.7 N_D: {activation(T0, TWO, strong)*1e3:.1f} meV")
print(f"neutral-donor ratio at 500 K = {neutral_ratio:.3f}, cosh = {cosh_hot:.3f}")
print("Effects left out (change of two-site n):")
print(f"valley-orbit splittings hex, cub = {VO_HEX*1e3:.0f}, {VO_CUB*1e3:.0f} meV")
print(f"Coulomb energy at donor spacing = {shift*1e3:.2f} meV (eps_r = {EPS_R:.0f})")
for T in (77, 300):
    n = n_two(T)
    print(f"{T} K: excited states {(n_excited(T)/n-1)*100:+.1f} %, "
          f"lower binding {(n_shifted(T)/n-1)*100:+.1f} %")
    print(f"{T} K: Fermi-Dirac statistics {(n_states(T, TWO)/n-1)*100:+.4f} %")
print(f"77 K: n with excited states / n_mean = {n_excited(77)/n_mean(77):.2f}")
print(f"crossing with excited states in two-site model = {T_cross_excited:.1f} K")
print(f"second band {BAND2*1e3:.0f} meV up: N_c at 500 K "
      f"{np.exp(-BAND2/(KB*T1))*100:+.1f} %, n {(n_second_band(T1)/n_two(T1)-1)*100:+.3f} %")
print(f"intrinsic density at 500 K (gap {GAP} eV) = {n_intrinsic:.1e} cm^-3")
print("all assertions hold")
```

It prints:

```
N_D = 1.0e+16 cm^-3, N_A = 5.0e+14 cm^-3
E_h, E_c, mean = 60, 110, 85 meV
valley masses (m_e): 0.58 0.31 0.33  valleys: 3
density-of-states mass per valley = 0.390 m_e
T = 77 K: kT = 6.64 meV, N_c = 2.385e+18 cm^-3
  K_h, K_c, K_mean = 1.410e+14, 7.528e+10, 3.258e+12 cm^-3
T = 300 K: kT = 25.85 meV, N_c = 1.834e+19 cm^-3
  K_h, K_c, K_mean = 9.002e+17, 1.301e+17, 3.423e+17 cm^-3
T(K)  n_two(cm^-3)  n_mean(cm^-3)  n_mean/n_two  ionised hex, cub
  40  1.107e+11     1.656e+08      0.0015        0.1000, 5.574e-08
  60  5.941e+13     1.127e+12      0.0190        0.1119, 7.951e-06
  77  5.384e+14     5.541e+13      0.1029        0.2075, 1.398e-04
 100  1.871e+15     6.837e+14      0.3653        0.4716, 2.689e-03
 150  4.503e+15     4.506e+15      1.0006        0.8740, 1.266e-01
 200  7.012e+15     7.732e+15      1.1026        0.9563, 5.462e-01
 250  8.560e+15     8.882e+15      1.0376        0.9805, 8.316e-01
 300  9.122e+15     9.237e+15      1.0126        0.9900, 9.345e-01
 400  9.401e+15     9.422e+15      1.0022        0.9962, 9.841e-01
 500  9.460e+15     9.466e+15      1.0006        0.9981, 9.939e-01
n_two/n_mean at 77 K = 9.72
crossing: T = 149.9 K, n = 4.50e+15 cm^-3
largest overestimate by mean level = 11.9 % at 182 K
activation energy at 30 K: two sites 60.0 meV, mean level 85.0 meV
same, two sites, N_A = 0.7 N_D: 110.0 meV
neutral-donor ratio at 500 K = 1.170, cosh = 1.173
Effects left out (change of two-site n):
valley-orbit splittings hex, cub = 8, 45 meV
Coulomb energy at donor spacing = 3.10 meV (eps_r = 10)
77 K: excited states -25.4 %, lower binding +31.4 %
77 K: Fermi-Dirac statistics -0.0048 %
300 K: excited states -1.8 %, lower binding +0.4 %
300 K: Fermi-Dirac statistics -0.0007 %
77 K: n with excited states / n_mean = 7.25
crossing with excited states in two-site model = 138.6 K
second band 130 meV up: N_c at 500 K +4.9 %, n +0.020 %
intrinsic density at 500 K (gap 3.2 eV) = 2.9e+03 cm^-3
all assertions hold
```
